# How a 0.2 nm gap dominates a SrTiO3 gate stack

## Problem

A SrTiO3 membrane, 15 nm thick and of relative permittivity 300, has been transferred onto a two-dimensional semiconductor. The surface of the semiconductor is chemically inert, so the membrane does not bond to it, and a vacuum gap 0.2 nm wide remains between them. A metal gate covers the membrane.

The equivalent oxide thickness (EOT) of an insulating stack is the thickness of SiO2, with relative permittivity 3.9, that has the same capacitance per area.

1. Show that the gap supplies 80 percent of the total EOT.
2. Find which is more effective in reducing the EOT: doubling the permittivity of the membrane or halving the gap.
3. Decide how far the 80 percent survives when the idealizations are relaxed.

For the first two parts the layers are flat, uniform and much wider than they are thick. Their response is linear, there is no charge inside or between them, and the gate is an ideal metal. The gap width is an electrostatic width: the thickness of vacuum that reproduces the potential drop between the two materials. It is not the distance between their outermost atomic planes.

## First estimate by scaling

At a given charge per area, the voltage across a layer scales as its thickness divided by its permittivity. The membrane is thicker than the gap by a factor of order \(10^2\), and its permittivity is larger by a factor of \(3\times10^2\). The gap therefore takes about three times the voltage of the membrane. If the two contributions simply add, the gap's share is about

\[
\frac{3}{3+1}=\frac34 .
\]

The estimate leaves two things open: whether the contributions do add, and what the unrounded thickness ratio gives.

## Exact solution of the model

Let \(x\) run from the channel surface, at potential zero, to the gate, at potential \(V>0\). The gap has width \(d\); the membrane has thickness \(t\) and relative permittivity \(\varepsilon_m\). Fields are counted positive when they point from gate to channel, so that \(E=d\phi/dx\).

Apply Gauss's law to a flat box with one face in the gap and the other in the membrane. It encloses no free charge, so the displacement \(D\) is the same in both layers. A box with one face inside the gate metal, where the field vanishes, shows that \(D\) equals the gate charge per area \(Q\). Hence

\[
E_{\rm gap}=\frac{Q}{\varepsilon_0},\qquad
E_m=\frac{Q}{\varepsilon_0\varepsilon_m}.
\]

Each field is uniform within its layer, so the voltage is

\[
V=E_{\rm gap}d+E_m t=\frac{Q}{\varepsilon_0}\left(d+\frac{t}{\varepsilon_m}\right),
\qquad
C=\frac{Q}{V}=\frac{\varepsilon_0}{d+t/\varepsilon_m}.
\]

A single SiO2 film of thickness EOT has capacitance \(3.9\,\varepsilon_0/{\rm EOT}\). Setting this equal to \(C\) and solving for the thickness gives

\[
{\rm EOT}=3.9\,d+3.9\,\frac{t}{\varepsilon_m}.
\]

The contributions do add. For the given stack,

\[
{\rm EOT}=3.9(0.2\ {\rm nm})+3.9\,\frac{15\ {\rm nm}}{300}
=0.78\ {\rm nm}+0.195\ {\rm nm}=0.975\ {\rm nm}.
\]

The gap's share is

\[
s=\frac{3.9\,d}{3.9\,d+3.9\,t/\varepsilon_m}
=\frac{d}{d+t/\varepsilon_m}
=\frac{0.2}{0.2+0.05}=0.80,
\]

which answers the first part. The factor 3.9 cancels, so the share does not depend on the choice of reference oxide.

The same fraction gives the division of the voltage, because \(E_{\rm gap}d/V=d/(d+t/\varepsilon_m)\). With 0.25 V across the insulators, 0.20 V falls across the gap and 0.05 V across the membrane. The fields are 10 MV/cm and 0.033 MV/cm, in the ratio 300 that equal displacement requires. The capacitance is 3.54 μF/cm².

## Comparison of the two

The estimate gave 75 percent and the solution gives 80 percent. The difference comes from rounding the thickness ratio: it is \(15/0.2=75\), not 100. The voltage ratio is therefore \(300/75=4\) instead of 3, and the share is \(4/5\) instead of \(3/4\). The scaling argument had the right physics, and the solution justified its assumption of additivity.

The general formula also shows when the gap ceases to dominate. The two terms are equal when \(t=\varepsilon_m d\), which is 60 nm for this permittivity and gap. For a much thicker membrane, \(s\) tends to zero; for a much thinner one, it tends to one.

For the second part, change one quantity at a time:

- Doubling \(\varepsilon_m\) halves the smaller term. The EOT falls from 0.975 to 0.878 nm, a reduction of 10 percent.
- Halving \(d\) halves the larger term. The EOT falls to 0.585 nm, a reduction of 40 percent.

Halving the gap is therefore the more effective change for this stack. It remains so as long as the gap term is the larger one, \(t<\varepsilon_m d\); otherwise doubling the permittivity gains more. Even in the limit \(\varepsilon_m\to\infty\), the EOT remains 0.78 nm as long as the gap is unchanged.

## A second case: charge at the interface

Suppose a fixed charge \(\sigma\) per area sits between gap and membrane. Write \(C_g=\varepsilon_0/d\) and \(C_m=\varepsilon_0\varepsilon_m/t\), and let \(\phi_i\) be the potential at the interface. With the sign convention above, the displacement is \(C_g\phi_i\) in the gap and \(C_m(V-\phi_i)\) in the membrane. A positive sheet adds to the displacement on its channel side:

\[
C_g\phi_i=C_m(V-\phi_i)+\sigma
\quad\Longrightarrow\quad
\phi_i=\frac{C_mV+\sigma}{C_g+C_m}.
\]

At fixed \(V\), the charge shifts the interface potential by \(\sigma/(C_g+C_m)\). For \(10^{12}\) positive elementary charges per cm² this is 7.2 mV. The gate charge becomes

\[
Q=C_m(V-\phi_i)=\frac{C_gC_m}{C_g+C_m}V-\frac{C_m}{C_g+C_m}\sigma .
\]

Its slope \(dQ/dV\) does not contain \(\sigma\). The EOT defined by the differential capacitance, and the gap's share of it, are unchanged, although the share of the static voltage is no longer exactly 80 percent. This holds for linear layers and fixed charge; traps that fill and empty with the voltage would add a capacitance of their own.

## How robust is the 80 percent?

**The membrane.** A permittivity of 300 is roughly that of bulk SrTiO3 at room temperature, and is optimistic for a membrane of 15 nm. Thin films often have lower values, because of defects, strain or poorly polarizable surface layers. With \(\varepsilon_m=100\) and the thicknesses held fixed, the gap's share drops to 57 percent. The gap width is uncertain too: 0.1 nm instead of 0.2 nm, with \(\varepsilon_m=300\), gives 67 percent. The smaller width is the more likely for a clean, close contact: in bulk MoS2 a layer spacing of about 0.6 nm and an out-of-plane permittivity of about 7 amount to only about 0.09 nm of vacuum for a whole layer together with its van der Waals gap. With both changes, \(\varepsilon_m=100\) and \(d=0.1\) nm, the share is 40 percent and the answer to the second part reverses: doubling the permittivity lowers the EOT by 30 percent, halving the gap by 20 percent. The 80 percent is thus a property of the stated numbers, not of every transferred membrane.

Moderate heating above room temperature matters less. In the Curie-Weiss law, \(\varepsilon_m\propto1/(T-T_0)\). With a rough \(T_0=35\) K, heating from 300 to 360 K gives

\[
\varepsilon_m=300\,\frac{300-35}{360-35}\approx245,
\]

and a share of 77 percent.

The permittivity also falls in a strong field. Let \(E_m=D/(\varepsilon_0\varepsilon_m)+\beta D^3\), with a rough \(\beta=8\times10^9\) V m⁵/C³. Differentiating with respect to \(D\) gives the inverse of the differential permittivity,

\[
\frac{dE_m}{dD}=\frac{1}{\varepsilon_0\varepsilon_m}+3\beta D^2
\quad\Longrightarrow\quad
\varepsilon_{\rm diff}=\frac{\varepsilon_m}{1+3\beta\varepsilon_0\varepsilon_mD^2}.
\]

At 0.25 V this is 298.5, and the share remains 79.9 percent. The effect is small here because the gap takes most of the voltage.

**An uneven gap.** Let the gap vary as \(d+a\cos\theta\) along the plane, over distances much longer than the membrane thickness. Neighbouring regions then act as capacitors in parallel, and their capacitances are averaged. With \(b=d+t/\varepsilon_m\),

\[
\left\langle\frac{1}{b+a\cos\theta}\right\rangle=\frac{1}{\sqrt{b^2-a^2}},
\qquad
{\rm EOT}=3.9\sqrt{b^2-a^2}.
\]

For \(a=0.1\) nm the EOT is 0.894 nm, 8 percent below the uniform value. The narrow regions gain more capacitance than the wide ones lose. With no gap at all the EOT would be 0.195 nm, so the gap accounts for 78 percent of the 0.894 nm.

**The channel.** The EOT above describes the insulators alone. Even with an ideal gate, a capacitance measured between gate and channel contains two further series terms. First, the carriers lie inside the semiconductor. For a charge sheet at a depth of 0.3 nm in a material of permittivity 7, both rough values, the added oxide equivalent is \(3.9(0.3)/7=0.167\) nm.

Second, adding carriers raises their Fermi level \(\mu\), measured from the band edge. In a parabolic two-dimensional band, the states below energy \(\epsilon\) fill a disc of radius \(k=\sqrt{2m\epsilon}/\hbar\). Their number per area is \(g_sg_v\,\pi k^2/(2\pi)^2\), so the density of states is constant:

\[
D_2=\frac{g_sg_vm}{2\pi\hbar^2}.
\]

Integrating it with the Fermi function gives \(n=D_2k_BT\ln(1+e^{\mu/k_BT})\). The quantum capacitance follows by differentiation, and the expression for \(n\) then eliminates \(\mu\):

\[
C_q=e^2\frac{dn}{d\mu}=\frac{e^2D_2}{1+e^{-\mu/k_BT}}
=e^2D_2\left(1-e^{-n/(D_2k_BT)}\right).
\]

Take an effective mass of 0.5 electron masses, spin degeneracy \(g_s=2\) and valley degeneracy \(g_v=2\), typical in size for a monolayer semiconductor. At 300 K and \(n=CV/e=5.5\times10^{12}\) cm⁻², \(C_q\) is 26.8 μF/cm², equivalent to 0.129 nm of oxide. The full capacitance-equivalent thickness is

\[
0.975+0.167+0.129=1.271\ {\rm nm},
\]

of which the gap supplies 61 percent. The 80 percent must therefore not be applied directly to a measured gate capacitance, which contains more than the insulators. A real gate metal adds a series term too, because the field penetrates it slightly. An effective screening length of 0.05 nm, a rough value, would be equivalent to \(3.9(0.05)=0.195\) nm of oxide, as much as the membrane itself.

**Leakage.** A small EOT does not by itself ensure a good insulator. The membrane field is far below a rough breakdown field of 1 MV/cm, but the gap is too thin to block electrons. For a rough vacuum barrier of 4 eV, the semiclassical tunnelling factor \(\exp[-(2/\hbar)\int\sqrt{2m_eU}\,dx]\) is 0.017, where \(U\) is the barrier height above the electron's energy. This is the bare exponential; for slow electrons a prefactor lowers the transmission of the same barrier to about 0.002 to 0.01. The number shows only that even a full 4 eV barrier of this width would be leaky. It takes the electrostatic width as the tunnelling width and neglects image forces, which in their classical form would remove all or nearly all of so thin a barrier.

The membrane must do the blocking. Suppose its conduction band lies 0.5 eV above that of the channel at zero bias. This is a chosen and favourable value: with the 4 eV vacuum barrier it implies an electron affinity of 3.5 eV for SrTiO3, whereas values near 3.9 eV are commonly quoted, so the real offset may be much smaller. The positive potential at the interface lowers this barrier by the gap's 0.20 eV, to 0.30 eV. Tunnelling through all 15 nm has a factor of about \(10^{-35}\) with the free-electron mass, or \(10^{-22}\) with a light mass of 0.4 electron masses, and is negligible either way. For passing over the barrier, the energy counts from the Fermi level. Inverting the formula for \(n\) puts this level 0.01 eV below the channel's band edge, so the Boltzmann factor is \(e^{-0.31\,{\rm eV}/k_BT}\approx6\times10^{-6}\). At a fixed Fermi level relative to the channel band, the lowering alone raises that factor by \(e^{0.20\,{\rm eV}/k_BT}\approx2300\). For the charge sheet assumed earlier, there is a further drop of 0.04 V inside the channel; it is left out here and would raise the Boltzmann factor about another fivefold. These are factors, not currents, but they show that the voltage dropped in the gap also weakens the barrier that limits leakage. In this model the barrier vanishes once the gap voltage equals the offset: at about 0.63 V across the insulators for an offset of 0.5 eV, and already at the 0.25 V used here for an offset of 0.2 eV.

## Computed values

```
Gap thickness: 0.2 nm
Membrane thickness: 15 nm
Membrane relative permittivity: 300
SiO2 relative permittivity: 3.9
Membrane thickness / permittivity: 0.05 nm
EOT of gap: 0.78 nm
EOT of membrane: 0.195 nm
Total EOT: 0.975 nm
Gap share of EOT: 80 percent
Gap share, Poisson solution: 80 percent
Stack capacitance: 3.542 uF/cm2
EOT, permittivity doubled: 0.8775 nm
EOT, gap halved: 0.585 nm
Voltage across insulators: 0.25 V
Temperature: 300 K
Voltage across gap: 0.2 V
Voltage across membrane: 0.05 V
Field in gap: 10 MV/cm
Field in membrane: 0.03333 MV/cm
Rough membrane breakdown field: 1 MV/cm
Carrier density: 5.526e+12 1/cm2
Fixed interface charge density: 1e+12 1/cm2
Interface potential shift: 7.238 mV
Gap share, permittivity 100: 57.14 percent
Gap share, gap 0.1 nm: 66.67 percent
Rough Curie-Weiss temperature: 35 K
Higher temperature of use: 360 K
Permittivity when hot: 244.6
Gap share when hot: 76.53 percent
Rough nonlinear coefficient beta: 8e+09 V m5/C3
Permittivity with nonlinearity: 298.5
Gap share with nonlinearity: 79.92 percent
Gap ripple amplitude: 0.1 nm
Total EOT with ripple: 0.8936 nm
Channel effective mass: 0.5 electron masses
Channel valley degeneracy: 2
Charge depth in channel: 0.3 nm
Channel relative permittivity: 7
Oxide equivalent of charge depth: 0.1671 nm
Quantum capacitance: 26.81 uF/cm2
Oxide equivalent of quantum term: 0.1288 nm
Full capacitance-equivalent thickness: 1.271 nm
Gap share of full thickness: 61.37 percent
Vacuum barrier at zero bias: 4 eV
Membrane barrier at zero bias: 0.5 eV
Membrane barrier under bias: 0.3 eV
Fermi level from channel band edge: -0.01042 eV
Tunnelling factor of gap: 0.017
Tunnelling factor of membrane: 1e-35
Thermal factor over membrane barrier: 6.1e-06
Thermal gain from barrier lowering: 2.29e+03
```
